# Interface anisotropy per iron atom at an Fe/MgO (001) interface

**Question.** An Fe/MgO interface has an anisotropy of 1.3 mJ/m². How much energy is that for each iron atom at the interface, how does the answer scale with the quantities that enter it, and how does it compare with the other energies that decide whether a thin iron layer can store a bit?

## What the areal energy means

Let $\theta$ be the angle between the magnetization and the film normal. To lowest order in the angular dependence, an interface of area $A$ contributes the energy

$$E(\theta)=-K_iA\cos^2\theta .$$

With this sign, a positive $K_i$ favours magnetization along the normal. Turning the magnetization from the normal into the plane costs

$$E(90^\circ)-E(0)=0-(-K_iA)=K_iA .$$

So $K_i$ is an energy difference between two directions, per unit area of one interface. It is neither a binding energy nor the energy needed to create the interface.

A film also has a shape energy, which comes from the magnetic field of its own magnetization and grows with thickness. Here $K_i$ denotes the part that does not depend on thickness and remains after the shape energy of a continuous film has been subtracted. This convention matters below, when the atomic structure of the film is taken into account.

The value 1.3 mJ/m² is a rough room-temperature figure typical of CoFeB/MgO. It is applied here to an ideal interface whose last metal layer is a complete bcc (001) plane of iron.

## Counting the atoms

The bcc cube of edge $a$ has atoms at its corners and one at its centre. Its (001) face is a square of area $a^2$. Each of the four corner atoms is shared by four neighbouring squares, so the face holds

$$4\times\tfrac14=1$$

atom. The centre atom lies $a/2$ deeper and belongs to the next layer.

The bulk density confirms this. The cube contains two atoms, so there are $2/a^3$ atoms per volume, and the layers are $a/2$ apart. The number per area in one layer is therefore

$$\frac{2}{a^3}\cdot\frac a2=\frac1{a^2}.$$

An interface of area $A$ has $N=A/a^2$ interfacial atoms. Dividing the total energy difference by this number gives

$$k=\frac{K_iA}{N}=K_ia^2 .$$

The area has cancelled, as it must for an energy per atom.

## The number

For iron take $a=0.287$ nm, so that $a^2=0.08237$ nm². The areal energy is converted with $1\ \text{m}^2=10^{18}\ \text{nm}^2$ and $1\ \text{meV}=1.602\times10^{-22}$ J:

$$1\ \frac{\text{mJ}}{\text{m}^2}=10^{-21}\ \frac{\text{J}}{\text{nm}^2}=6.2415\ \frac{\text{meV}}{\text{nm}^2}.$$

Hence $K_i=1.3\times6.2415=8.114$ meV/nm², and

$$k=8.114\times0.08237\ \text{meV}=0.668\ \text{meV}.$$

The energy is about 0.67 meV per interfacial iron atom, or roughly 0.7 meV. In joules it is $1.07\times10^{-22}$ J.

This number shares the interface energy equally among the atoms of the last layer. It does not show that the energy resides there: deeper iron layers and the oxide may contribute to $K_i$, and the division would be the same.

## How it scales, and what a different count does

Since $k=K_ia^2$, small changes obey

$$\frac{\Delta k}{k}=\frac{\Delta K_i}{K_i}+2\,\frac{\Delta a}{a}.$$

At fixed $a$, a change of 0.1 mJ/m² in $K_i$ moves $k$ by $0.668/13=0.05$ meV. At fixed $K_i$, a change of 1 % in $a$ moves $k$ by 2 %. A change of 0.1 mJ/m² in $K_i$, which is 7.7 %, thus has the same effect as a change of nearly 4 % in $a$.

The relation can also be read backwards, which is useful when a calculation delivers an energy per surface cell:

$$K_i=\frac{k}{a^2}.$$

For this cell, 1 meV per atom corresponds to $1/(6.2415\times0.08237)=1.95$ mJ/m². If the calculated slab has two identical interfaces, its thickness-independent spin-orbit energy must first be halved, because $K_i$ refers to one. The dipolar part is treated separately below.

Assigning both atoms of the cube to the interface would give $0.668/2=0.334$ meV. That is the energy per atom of the last two layers, which is a different quantity.

The orientation matters too. On a (110) plane, a rectangle with sides $a$ and $\sqrt2\,a$ holds one atom from its corners and one at its centre. The area per atom is $\sqrt2a^2/2=a^2/\sqrt2$. The same $K_i$ would then give $0.6683/\sqrt2=0.473$ meV. This comparison holds $K_i$ fixed to show the effect of counting; a real (110) interface would have its own $K_i$.

## Strain and missing atoms

Iron grows on MgO(001) with its square cell turned by 45° relative to the cubic cell of the oxide. In full registry the iron edge equals half the face diagonal of the MgO cube. With a rough MgO edge of 0.421 nm,

$$a_{\rm reg}=\frac{0.421}{\sqrt2}\ \text{nm}=0.2977\ \text{nm},$$

which is 3.7 % longer than the iron edge used above. At fixed $K_i$ the energy per atom becomes $K_ia_{\rm reg}^2=0.719$ meV, an increase of 7.6 %. This is the change in area alone. Strain can also change $K_i$, and that effect is not estimated here.

If a fraction $f$ of the sites in the last layer is occupied, there are $f/a^2$ atoms per area and

$$k_f=\frac{K_ia^2}{f}.$$

For $f=0.90$ this gives 0.743 meV. The energy per atom rises because a given total is shared among fewer atoms. It does not follow that vacancies strengthen the anisotropy; they may well lower $K_i$ itself.

Taken separately, each correction leaves the rounded answer of 0.7 meV in place. Together, at fixed $K_i$, they would give $0.719/0.90=0.80$ meV.

## The competing shape energy

Is 0.67 meV large or small? The first comparison is with the shape energy, which in a thin film favours magnetization in the plane.

Consider a wide film with uniform magnetization $M$. When $M$ points along the normal, the normal component of $B=\mu_0(H+M)$ is continuous and vanishes outside, so $H=-M$ inside. The self-energy per volume is

$$-\frac{\mu_0}{2}MH=\frac{\mu_0M^2}{2}.$$

The factor $1/2$ is there because the field is produced by the magnetization itself. When $M$ lies in the plane, the distant edges produce a negligible field and the energy is zero. The normal direction therefore costs $\mu_0M^2/2$ per volume.

Let each atom carry a moment $m$. With two atoms per cube, $M=2m/a^3$, and the volume per atom is $a^3/2$. The cost per atom is

$$d=\frac{\mu_0}{2}\left(\frac{2m}{a^3}\right)^2\frac{a^3}{2}=\frac{\mu_0m^2}{a^3}.$$

For $m=2.2$ Bohr magnetons, $M=1.73$ MA/m, the energy density is 1.87 MJ/m³, and $d=0.138$ meV.

A film of $n$ layers has $n$ atoms below each surface cell. Suppose that its second face has no anisotropy of its own beyond the dipolar part, and that the interior has no crystalline anisotropy of this symmetry. The net preference for the normal, per surface cell, is then

$$\varepsilon_n=k-nd .$$

It vanishes at

$$n_c=\frac kd=\frac{0.6683}{0.1381}=4.84 .$$

With a layer spacing of 0.1435 nm, this corresponds to a thickness of 0.69 nm. Four layers favour the normal by $0.6683-4\times0.1381=0.116$ meV per cell; five favour the plane by 0.022 meV. The second value is a small difference of larger numbers: raising $K_i$ by 0.1 mJ/m² would reverse its sign.

In terms of the original quantities, the thickness at the sign change is

$$t_c=n_c\,\frac a2=\frac{K_ia^2}{\mu_0m^2/a^3}\,\frac a2=\frac{2K_i}{\mu_0M^2},$$

where the last step uses $m=Ma^3/2$. The lattice constant has cancelled. At fixed $K_i$ the limit grows as $1/M^2$, so a lower magnetization permits a thicker perpendicular film.

## Does a film a few atoms thick obey the continuum formula?

The shape energy is a sum over pairs of atomic dipoles. Two parallel moments separated by $\mathbf r=(x,y,z)$ have the energy

$$U=\frac{\mu_0m^2}{4\pi r^3}\left(1-3\cos^2\alpha\right),$$

where $\alpha$ is the angle between the moments and $\mathbf r$. For moments along the normal $\cos^2\alpha=z^2/r^2$; for moments along $x$ it is $x^2/r^2$. Subtracting the second energy from the first leaves $3(x^2-z^2)/r^2$ in place of the bracket. Let $w_l$ be the resulting energy difference that one atom has with all atoms of a layer $l$ spacings away, with a factor $1/2$ so that no pair is counted twice:

$$w_l=\frac{\mu_0m^2}{8\pi}\sum_{\text{layer }l}\frac{3(x^2-z^2)}{r^5}.$$

An atom deep inside a thick film has layers on both sides, so its total is $w_0+2\sum_{l\ge1}w_l$. Direct summation for the iron lattice gives 0.1381 meV, which agrees with the continuum value $d$.

In a film of $n$ layers there are $n-l$ pairs of layers at separation $l$. The energy per surface cell is

$$D_n=nw_0+2\sum_{l=1}^{n-1}(n-l)w_l .$$

The contributions $w_l$ fall off rapidly with $l$, because the dipole field of a regular layer becomes smooth away from it, and a smooth infinite layer has no outside field. The sum may then be extended to all $l$ with little error:

$$D_n\simeq n\Big(w_0+2\sum_{l\ge1}w_l\Big)-2\sum_{l\ge1}l\,w_l=d\,(n-\delta),\qquad \delta=\frac2d\sum_{l\ge1}l\,w_l .$$

The lattice sum gives $\delta=0.42$. For films of 3, 4, 5 and 6 layers, the full pair sum agrees with $d(n-\delta)$ to within $0.005\,d$.

The atomic film thus has a smaller shape energy than the continuum formula says, by $\delta d=0.059$ meV per surface cell. The reduction arises because atoms near the two faces lack neighbouring layers. It does not depend on thickness, so by the definition adopted above it is already part of $K_i$. To see this, call the non-dipolar part $k'$. The net preference is

$$\varepsilon_n=k'-d(n-\delta)=(k'+\delta d)-nd ,$$

and comparison with $\varepsilon_n=k-nd$ gives $k=k'+\delta d$. Thus

$$k'=0.6683-0.0586=0.610\ \text{meV}.$$

In this ideal film about 9 % of the energy assigned to the interface is dipolar, and half of that comes from the opposite face. Adding $\delta d$ to $k$ again when finding $n_c$ would count it twice. The value $n_c=4.84$ therefore stands for the unstrained lattice. In full registry with MgO, at fixed $K_i$ and fixed moment and with magnetoelastic energy left out, the same sums give about 5.3 to 5.4, depending on how the layer spacing relaxes. The 9 % share also assumes the same moment in every layer: with only the interfacial moment changed, it becomes 0.079 meV for 1.98 Bohr magnetons, 0.028 meV for 2.5 and about zero ($-0.005$ meV) for 2.8.

## Temperature

At 300 K the thermal energy is $k_BT=25.85$ meV, so $k/k_BT=0.026$. The anisotropy of a single atom therefore cannot hold its moment in place. Temperature has a second effect, which depends on the strength of the exchange coupling and not on this ratio: exchange aligns the moments only partly, so the measured $K_i$ is already an average over thermally fluctuating moments.

The second effect can be estimated by treating an interfacial moment as a classical unit vector $\mathbf n$ in a mean exchange field. Let $x$ be the energy of the moment in this field divided by $k_BT$, and let the anisotropy energy of the moment at zero temperature be $-k_0n_z^2$. Since $k_0\ll k_BT$, first-order perturbation theory gives the free energy

$$F\simeq F_0-k_0\langle n_z^2\rangle ,$$

with the average taken without anisotropy. Let $c$ be the component of $\mathbf n$ along the exchange field. If the field is along the normal, $\langle n_z^2\rangle=\langle c^2\rangle$. If it is in the plane, $n_z$ is one of two equivalent transverse components, so $\langle n_z^2\rangle=(1-\langle c^2\rangle)/2$. The difference in free energy, in-plane minus normal, is

$$k=k_0\left[\langle c^2\rangle-\frac{1-\langle c^2\rangle}{2}\right]=k_0\,\frac{3\langle c^2\rangle-1}{2}.$$

The averages use the weight $e^{xc}$ on $-1\le c\le1$, whose integral is $Z=2\sinh x/x$. The reduced magnetization is

$$m_r=\langle c\rangle=\frac{d\ln Z}{dx}=\coth x-\frac1x .$$

Integration by parts gives the second moment:

$$\int_{-1}^{1}c^2e^{xc}\,dc=\left[\frac{c^2e^{xc}}x\right]_{-1}^{1}-\frac2x\int_{-1}^{1}c\,e^{xc}\,dc .$$

The boundary term equals $Z$. Dividing by $Z$ yields $\langle c^2\rangle=1-2m_r/x$, and therefore

$$\frac k{k_0}=1-\frac{3m_r}{x}.$$

Near saturation $m_r\simeq1-1/x$, so this ratio is $1-3/x+3/x^2$, which agrees with $m_r^3$ through order $1/x^2$. As long as the magnetization stays near saturation, the anisotropy in this model therefore falls about three times as fast, in relative terms, as the magnetization.

Take $m_r=0.90$ as a rough value for the interface at 300 K. Then $x=10.0$ and $k/k_0=1-0.27=0.73$, close to $0.90^3=0.729$. The zero-temperature energy would be

$$k_0=\frac{0.668}{0.73}\ \text{meV}=0.92\ \text{meV}.$$

The first-order step was tested by integrating the full thermal weight, anisotropy included, for both field directions. With this $k_0$ the free-energy difference is 0.6685 meV, against the starting value of 0.6683 meV.

The estimate treats all of $k$ as the anisotropy of separate atoms. An energy that arises from pairs of moments scales as $m_r^2$ in mean field, because each moment contributes one factor of its average. If all of $k$ behaved in that way, the zero-temperature value would be $0.6683/0.81=0.83$ meV. A zero-temperature calculation that includes the dipolar energy should thus be compared with something like 0.8 to 0.9 meV, not with 0.67 meV, if the rough $m_r$ is right. A calculation of the spin-orbit part alone leaves out the dipolar share. For equal moments in all layers this share is $\delta d$, and the value for comparison is lower by roughly 0.06 to 0.08 meV, depending on how the share is carried to zero temperature. An enhanced interfacial moment reduces the share and, near 2.8 Bohr magnetons, removes it, so it should be evaluated with the layer-resolved moments of the calculation.

## From one atom to a memory bit

A bit can be stable although $k\ll k_BT$ because exchange coupling makes many moments turn together. If $N$ interfacial atoms rotate as one unit, their energies add to $Nk$. Take a barrier of $60\,k_BT$ as the design target, which is 1.55 eV at 300 K. The interface term alone reaches it when

$$N=\frac{60\,k_BT}{k}=\frac{60\times25.85}{0.6683}\simeq2320 .$$

A circular disc with this many interfacial atoms satisfies $\pi D^2/4=Na^2$, so

$$D=2a\sqrt{\frac N\pi}=15.6\ \text{nm}.$$

At fixed barrier, substituting $N$ and $k=K_ia^2$ shows that $D\propto K_i^{-1/2}$: halving the diameter requires four times the interface anisotropy.

For a flat disc with one such interface and no other source of perpendicular anisotropy, this diameter is a lower bound. The shape energy opposes the normal direction and lowers the barrier. Non-uniform reversal, where it offers an easier path, lowers it further.

The shape energy can matter a great deal. For four layers the net energy is 0.116 meV per cell instead of 0.668 meV. With uniform rotation and the shape energy of a wide film, the diameter grows by $\sqrt{0.668/0.116}=2.4$, to about 37 nm. This second figure is only a rough one, because it rests on a small difference of larger energies. The edges of a real disc reduce its shape energy by several per cent, which raises the net energy by a much larger fraction and lowers the required diameter. Non-uniform reversal can raise it again.

## Beside real devices

The magnetization used here, 1.73 MA/m, is close to that of bulk iron. CoFeB layers in magnetic tunnel junctions have a lower magnetization, roughly 1.2 MA/m, and are roughly 1 to 1.5 nm thick. At fixed $K_i$, the law $t_c\propto1/M^2$ moves the limit from 0.69 nm to $0.69\times(1.73/1.2)^2\simeq1.4$ nm, which is in the range of those layers. The 0.69 nm found above is thus a property of the pure-iron model, not a limit for CoFeB. Placing MgO on both sides of the storage layer nearly doubles the interface term if the two interfaces are equal. The doubling is not exact, because the dipolar part $\delta d$ contained in $k$ already counts both faces.

The assumption that real layers break most directly is the complete plane of pure iron. In an alloy, $K_ia^2$ is the energy per interfacial metal atom, averaged over iron and cobalt. Full registry and 10 % vacancies, taken separately, moved the result by 8 % and 11 % at fixed $K_i$. For a layer of this kind, 0.7 meV is a fair figure to one digit, and further digits would describe the chosen inputs, not the interface. The numerical output below lists the values in full.

## Values computed for the example and the checks

```
Interface anisotropy K_i: 1.30 mJ/m^2
Iron cubic edge a: 0.287 nm
Area of (001) surface cell: 0.08237 nm^2
Counted (001) atoms per cell area: 0.9997
Counted (110) atoms per area a^2: 1.4141
(001) layer spacing: 0.1435 nm
1 mJ/m^2 in other units: 6.2415 meV/nm^2
K_i in other units: 8.114 meV/nm^2
Energy per interfacial atom: 1.0708e-22 J
Energy per interfacial atom: 0.6683 meV
Same from counted atoms: 0.6685 meV
If two layers were counted: 0.3342 meV
If the plane were (110): 0.4726 meV
MgO cubic edge: 0.421 nm
Iron edge in full registry: 0.2977 nm
Stretch to full registry: 3.73 %
Energy per atom in registry: 0.7191 meV
Occupied fraction in defect estimate: 0.90
Energy per atom with vacancies: 0.7426 meV
Iron moment: 2.20 Bohr magnetons
Magnetization: 1.726 MA/m
Shape energy density: 1.872 MJ/m^3
Shape energy per atom d: 0.1381 meV
Bulk dipole sum per atom: 0.1381 meV
Face correction delta: 0.4245 layers
Dipolar part inside k: 0.0586 meV
Non-dipolar part of k: 0.6097 meV
Layers at sign change: 4.84
Thickness at sign change: 0.694 nm
Net energy per cell, 4 layers: 0.1159 meV
Net energy per cell, 5 layers: -0.0222 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Ratio k/kT: 0.0259
Reduced magnetization: 0.90
Mean-field parameter x: 10.000
Thermal factor <P2>: 0.7300
Cube of reduced magnetization: 0.7290
Estimated 0 K energy per atom: 0.9155 meV
Free-energy difference at 300 K: 0.6685 meV
Design barrier: 60 kT
Design barrier: 1.551 eV
Interfacial atoms needed: 2321
Least disc diameter: 15.60 nm
```
